Lecturer: Here is the problem. A model orthorhombic silicide film of the NiSi kind lies on Si(001). Its assumed cell edges are a = 5.2 Å, b = 3.3 Å and c = 5.6 Å. The normal of its (202) plane is assumed to be locked to the in-plane Si[110] direction, and the grains take every rotation φ about that axis. Find the tilts ψ that the (112) pole covers, and the azimuths α at which its trajectory crosses ψ = 60°.

Conventions: ψ is measured from the film normal, and α in the film plane from [110]. Opposite normals of a plane count as one pole, drawn in the upper hemisphere.

Student: If the rotation is free, shouldn't the pole smear over the whole figure?

Lecturer: One angle is free, so the pole draws a curve. Let the unit vector u be the fibre axis, at angle χ from the film normal n, and let ω be the angle between u and the pole p. Take a unit vector v perpendicular to u, in the plane of u and n, on the side of n. Let w = u × v. Then

p = u cos ω + (v cos φ + w sin φ) sin ω.

Since n·u = cos χ, n·v = sin χ and n·w = 0,

cos ψ = n·p = cos χ cos ω + sin χ sin ω cos φ.

For χ and ω between 0 and π/2, turning φ from 0 to π takes ψ from |χ − ω| to χ + ω.

Student: Then give me ω. You can't just read it off the indices.

Lecturer: No, the cell edges enter. Plane normals lie along G = (h/a, k/b, l/c), without a factor 2π:

G₂₀₂·G₁₁₂ = 2/a² + 4/c² = 0.202 Å⁻²
|G₂₀₂| = √(4/a² + 4/c²) = 0.525 Å⁻¹
|G₁₁₂| = √(1/a² + 1/b² + 4/c²) = 0.506 Å⁻¹

The scalar product divided by both lengths is cos ω = 0.758, a pure number, so ω = 40.7°.

Student: With χ = π/2, your range ends at π/2 + ω. That is below the film plane!

Lecturer: So we fold it. Here cos ψ = sin ω cos φ. When this is negative, we plot −p, whose tilt is π − ψ. The folded range runs from π/2 − ω to π/2: from 49.3° up to a right angle.

Student: A fibre texture about the film normal, χ = 0, gives ψ = ω, a ring around the centre. Why not here?

Lecturer: A ring around the centre needs constant ψ, but here ψ changes with φ. Project p on [110], which is u:

sin ψ cos α = cos ω.

At ψ = 60° this gives cos α = cos ω / sin ψ = 0.876, so α = ±28.9°.

Student: Two crossings, then.

Lecturer: Four. Folding adds the poles −p, which shift the azimuth by π. The other two crossings are at α = ±151°.

Student: And if I distrust the projection?

Lecturer: Use the rotation instead. Setting cos φ = cos ψ / sin ω gives φ = ±39.9°. The in-plane components of p then give tan α = tan ω sin φ, apart from the sign set by the sense of rotation. That returns the same pair, ±28.9°.

Answer for the model film: the (112) pole covers tilts from 49.3° to a right angle, and crosses ψ = 60° at α = ±28.9° and ±151°.